# Exact deflection by a repulsive inverse-square potential as a scattering benchmark: test program

```python
"""
Result under test: for V(r) = C/r^2 (C > 0) the classical centre-of-mass
deflection is theta = pi*(1 - b/sqrt(b^2 + C/E)).
b: impact parameter, E: centre-of-mass energy, E0: laboratory energy,
m1, m2: projectile and target masses, a = sqrt(C/E).
Consequences tested: cross section, laboratory angle, recoil energy and an
energy-independent nuclear stopping cross section.
Units: nm, eV, atomic mass units; angles in radians, printed in degrees.
Example: O ion on an In atom of In2O3; C is tangent to the universal
Ziegler-Biersack-Littmark (ZBL) screened potential.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import sici

pi = np.pi
deg = 180 / pi
coulomb = const.e / (4 * pi * const.epsilon_0) * 1e9      # e^2/(4 pi eps0), eV nm
bohr = const.physical_constants["Bohr radius"][0] * 1e9   # nm

# ---------------------------------------------------------------- model inputs
Z_O, Z_In = 8, 49
m_O, m_In = 15.999, 114.818
E0 = 10000.0            # rough typical implantation energy
b_ex = 0.02
cell_edge = 1.01        # rough cubic cell edge of In2O3, 32 In and 48 O atoms
temperature = 300.0

zbl_weights = np.array([0.1818, 0.5099, 0.2802, 0.02817])
zbl_rates = np.array([3.2, 0.9423, 0.4029, 0.2016])


def screening_length(Z1, Z2):
    return 0.8854 * bohr / (Z1**0.23 + Z2**0.23)


def zbl_potential(Z1, Z2):
    length = screening_length(Z1, Z2)

    def potential(r):
        x = np.asarray(r) / length
        phi = np.exp(-np.multiply.outer(x, zbl_rates)) @ zbl_weights
        return Z1 * Z2 * coulomb * phi / r
    return potential


def cm_energy(E_lab, m1, m2):
    return E_lab * m2 / (m1 + m2)


def max_transfer(E_lab, m1, m2):
    return 4 * m1 * m2 / (m1 + m2)**2 * E_lab


def apex(potential, E, b):
    """Closest approach, found numerically for any repulsive potential."""
    return brentq(lambda r: r * r * (1 - potential(r) / E) - b * b,
                  1e-6, b + 1.0, xtol=1e-17, rtol=1e-15)


def deflection_numeric(potential, E, b, nodes=100):
    """Scattering integral by the midpoint rule in t, apex/r = sin t."""
    r_min = apex(potential, E, b)
    t = (np.arange(nodes) + 0.5) * pi / (2 * nodes)
    u = np.sin(t)
    radial = 1 - potential(r_min / u) / E - (b * u / r_min)**2
    return pi - 2 * b / r_min * pi / (2 * nodes) * np.sum(np.cos(t) / np.sqrt(radial))


def stopping_numeric(potential, E_lab, m1, m2, scale=0.03):
    """Integral of recoil energy over impact parameter, b = scale*x/sqrt(1-x^2)."""
    x, w = np.polynomial.legendre.leggauss(120)
    x, w = (x + 1) / 2, w / 2
    b = scale * x / np.sqrt(1 - x * x)
    area = pi * scale**2 * 2 * x / (1 - x * x)**2 * w
    E = cm_energy(E_lab, m1, m2)
    theta = np.array([deflection_numeric(potential, E, bi) for bi in b])
    return max_transfer(E_lab, m1, m2) * np.sum(np.sin(theta / 2)**2 * area)


def deflection_exact(C, E, b):
    return pi * (1 - b / np.sqrt(b * b + C / E))


# ---------------------------------------- tangent inverse-square model for O-In
V_zbl = zbl_potential(Z_O, Z_In)
a_u = screening_length(Z_O, Z_In)


def local_exponent(r):
    x = r / a_u
    terms = zbl_weights * np.exp(-zbl_rates * x)
    return 1 + x * np.sum(zbl_rates * terms) / np.sum(terms)


r_touch = brentq(lambda r: local_exponent(r) - 2, 0.3 * a_u, 5 * a_u)
C = float(V_zbl(r_touch)) * r_touch**2
E_touch = float(V_zbl(r_touch))
r_grid = np.geomspace(1e-5, 1.0, 20001)
envelope = r_grid**2 * V_zbl(r_grid)
assert np.all(envelope <= C * (1 + 1e-12))
assert abs(envelope.max() / C - 1) < 1e-6


def V_inv(r):
    return C / r**2


E = cm_energy(E0, m_O, m_In)
a = np.sqrt(C / E)
B_ex = np.sqrt(b_ex**2 + a**2)
theta_ex = deflection_exact(C, E, b_ex)
psi_ex = np.arctan2(np.sin(theta_ex), np.cos(theta_ex) + m_O / m_In)
T_max = max_transfer(E0, m_O, m_In)
T_ex = T_max * np.sin(theta_ex / 2)**2


# --------------------------------------------- test: two-body laboratory motion
def lab_collision(b, start=20.0):
    v1 = np.sqrt(2 * E0 / m_O)

    def rhs(time, y):
        d = y[0:2] - y[2:4]
        force = 2 * C * d / (d @ d)**2
        return np.concatenate([y[4:8], force / m_O, -force / m_In])

    def closest(time, y):
        return (y[0:2] - y[2:4]) @ (y[4:6] - y[6:8])
    y0 = np.array([-start, b, 0, 0, v1, 0, 0, 0], float)
    sol = solve_ivp(rhs, (0, 2 * start / v1), y0, method="DOP853", rtol=1e-11,
                    atol=1e-12, max_step=start / v1 / 400, events=closest)
    assert sol.success and len(sol.y_events[0]) == 1
    near = sol.y_events[0][0]
    end = sol.y[:, -1]
    rel = end[4:6] - end[6:8]
    return (np.arctan2(rel[1], rel[0]), np.arctan2(end[5], end[4]),
            0.5 * m_In * end[6:8] @ end[6:8], np.hypot(*(near[0:2] - near[2:4])))


# The finite starting distance adds a fraction (a/start)^2 ~ 1e-6 to the energy;
# the error it leaves in the deflection is far smaller.
for b in (0.005, b_ex, 0.06):
    th, psi, T, r_near = lab_collision(b)
    th_f = deflection_exact(C, E, b)
    assert abs(th - th_f) < 1e-5
    assert abs(psi - np.arctan2(np.sin(th_f), np.cos(th_f) + m_O / m_In)) < 1e-5
    assert abs(T / (T_max * np.sin(th_f / 2)**2) - 1) < 2e-5
    assert abs(r_near / np.sqrt(b * b + C / E) - 1) < 1e-5
    if b == b_ex:
        theta_traj = th

# ------------------------------------- test: midpoint rule in t, exact for C/r^2 with any node number
K_c = Z_O * Z_In * coulomb


def V_coul(r):
    return K_c / r


coul_exact = 2 * np.arctan(K_c / (2 * E * b_ex))
assert abs(deflection_numeric(V_coul, E, b_ex, 400) - coul_exact) < 1e-5
for b in (0.003, 0.02, 0.1, 0.5):
    assert abs(deflection_numeric(V_inv, E, b) - deflection_exact(C, E, b)) < 1e-9
one_inv = deflection_numeric(V_inv, E, b_ex, 1) - theta_ex
one_coul = deflection_numeric(V_coul, E, b_ex, 1) - coul_exact
assert abs(one_inv) < 1e-12 and abs(one_coul) > 0.01

# ------------------------------------------------- test: distant-collision limit
b_far = 100 * a
impulse = quad(lambda s: 2 * C / b_far**2 / (1 + s * s)**2, -np.inf, np.inf)[0] / (2 * E)
assert abs(impulse / (pi * C / (2 * E * b_far**2)) - 1) < 1e-8
assert abs(impulse / deflection_exact(C, E, b_far) - 1) < 1e-3


# ------------------------------------------------- test: differential cross section
def cross_section(theta):
    return a**2 * pi**2 * (pi - theta) / (theta**2 * (2 * pi - theta)**2 * np.sin(theta))


h = 1e-5
for b in (0.01, b_ex, 0.05):
    slope = (deflection_numeric(V_inv, E, b + h) - deflection_numeric(V_inv, E, b - h)) / (2 * h)
    th = deflection_numeric(V_inv, E, b)
    assert abs(b / (np.sin(th) * abs(slope)) / cross_section(th) - 1) < 1e-5
    assert abs(a * (pi - th) / np.sqrt(th * (2 * pi - th)) / b - 1) < 1e-8

# ------------------------------------------------- test: nuclear stopping
K_stop = pi / 4 * (2 * sici(pi)[0] - sici(2 * pi)[0]) - 1
S_inv = 4 * pi * C * K_stop * m_O / (m_O + m_In)
for energy in (2000.0, 20000.0):
    assert abs(stopping_numeric(V_inv, energy, m_O, m_In) / S_inv - 1) < 1e-6
S_zbl = {e: stopping_numeric(V_zbl, e, m_O, m_In) for e in (2000.0, 5000.0, E0, 20000.0)}
eps = a_u * E / K_c
s_fit = np.log(1 + 1.1383 * eps) / (2 * (eps + 0.01321 * eps**0.21226 + 0.19593 * eps**0.5))
assert abs(eps * S_zbl[E0] / (pi * a_u**2 * T_max) / s_fit - 1) < 0.05

# ------------------------------------------------- sizes of neglected effects
speed = np.sqrt(2 * E0 * const.e / (m_O * const.atomic_mass))
speed_ratio = speed / (const.alpha * const.c)


def electronic_stopping(Z1, Z2):
    """Lindhard-Scharff estimate, eV nm^2 per target atom."""
    return (8 * pi * coulomb * bohr * Z1**(7 / 6) * Z2
            / (Z1**(2 / 3) + Z2**(2 / 3))**1.5 * speed_ratio)


n_In, n_O = 32 / cell_edge**3, 48 / cell_edge**3
Se_In, Se_O = electronic_stopping(Z_O, Z_In), electronic_stopping(Z_O, Z_O)
S_OO = stopping_numeric(zbl_potential(Z_O, Z_O), E0, m_O, m_O)

# Oen-Robinson local electronic loss at the apex of the example collision
loss = 0.045 * Se_In / (pi * a_u**2) * np.exp(-0.3 * B_ex / a_u)
loss_shift = deflection_exact(C, E - loss, b_ex) - theta_ex

b_max = (n_In + n_O)**(-1 / 3) / np.sqrt(pi)
tail = quad(lambda b: 2 * b * np.sin(deflection_exact(C, E, b) / 2)**2,
            b_max, np.inf)[0] / (a**2 * K_stop)

mu = m_O * m_In / (m_O + m_In)
k = np.sqrt(2 * mu * const.atomic_mass * E * const.e) / const.hbar * 1e-9
slope_ex = pi * a**2 / B_ex**3
spread = np.sqrt(slope_ex / k)
slope_fd = abs(deflection_numeric(V_inv, E, b_ex + h)
               - deflection_numeric(V_inv, E, b_ex - h)) / (2 * h)
best = minimize_scalar(lambda q: np.hypot(slope_fd * np.exp(q), 0.5 / (k * np.exp(q))),
                       bounds=(-15, 0), method="bounded", options={"xatol": 1e-8})
assert abs(best.fun / spread - 1) < 1e-4
thermal = 2 * np.sqrt(const.k * temperature / const.e / m_In) / np.sqrt(2 * E0 / m_O)

# ------------------------------------------------- output
print(f"masses O, In: {m_O:.3f}, {m_In:.3f} u")
print(f"laboratory energy E0: {E0:.0f} eV")
print(f"centre-of-mass energy E: {E:.1f} eV")
print(f"ZBL screening length O-In: {a_u:.5f} nm")
print(f"tangency radius (exponent 2): {r_touch:.5f} nm")
print(f"ZBL potential at tangency: {E_touch:.1f} eV")
print(f"same as laboratory energy: {E_touch * (m_O + m_In) / m_In:.1f} eV")
print(f"strength C: {C:.5f} eV nm^2")
for e in (2000.0, E0, 50000.0):
    r0 = brentq(lambda r: float(V_zbl(r)) - cm_energy(e, m_O, m_In), 1e-4, 1.0)
    print(f"ZBL exponent at head-on apex, E0={e:.0f} eV: {local_exponent(r0):.3f}")
print(f"length a = sqrt(C/E): {a:.6f} nm")
print(f"example impact parameter b: {b_ex:.3f} nm")
print(f"closest approach: {B_ex:.6f} nm")
print(f"ratio b/closest approach: {b_ex / B_ex:.5f}")
print(f"deflection, formula: {theta_ex * deg:.4f} deg")
print(f"deflection, trajectory: {theta_traj * deg:.4f} deg")
print(f"deflection if E0 is wrongly used for E: {deflection_exact(C, E0, b_ex) * deg:.4f} deg")
print(f"laboratory angle of O: {psi_ex * deg:.3f} deg")
print(f"maximum recoil energy: {T_max:.1f} eV")
print(f"recoil energy of In: {T_ex:.1f} eV")
print(f"cross section per centre-of-mass solid angle: {cross_section(theta_ex):.4e} nm^2/sr")
print(f"one-node error, inverse square: {abs(one_inv) * deg:.1e} deg")
print(f"one-node error, Coulomb: {one_coul * deg:.3f} deg")
print(f"exact Coulomb deflection: {coul_exact * deg:.3f} deg")
for b in (0.005, 0.01, 0.02, 0.04, 0.08):
    print(f"b={b:.3f} nm: C/r^2 {deflection_exact(C, E, b) * deg:.2f} deg,"
          f" ZBL {deflection_numeric(V_zbl, E, b) * deg:.2f} deg")
print(f"Si(pi), Si(2 pi): {sici(pi)[0]:.6f}, {sici(2 * pi)[0]:.6f}")
print(f"stopping constant K: {K_stop:.6f}")
print(f"stopping on In, C/r^2: {S_inv:.4f} eV nm^2")
for e, value in S_zbl.items():
    print(f"stopping on In, ZBL, E0={e:.0f} eV: {value:.4f} eV nm^2")
print(f"cell edge (rough): {cell_edge:.2f} nm")
print(f"density of In, O atoms: {n_In:.2f}, {n_O:.2f} nm^-3")
print(f"film, nuclear loss on In, C/r^2: {n_In * S_inv:.1f} eV/nm")
print(f"film, nuclear loss on In, ZBL: {n_In * S_zbl[E0]:.1f} eV/nm")
print(f"film, nuclear loss on O, ZBL: {n_O * S_OO:.1f} eV/nm")
print(f"film, electronic loss: {n_In * Se_In + n_O * Se_O:.1f} eV/nm")
print(f"electronic loss in this collision: {loss:.1f} eV")
print(f"angle shift if lost beforehand: {loss_shift * deg:.3f} deg")
print(f"impact parameter set by density: {b_max:.4f} nm")
print(f"share of C/r^2 stopping beyond it: {100 * tail:.2f} percent")
print(f"wave number k: {k:.0f} nm^-1")
print(f"slope |dtheta/db|: {slope_ex * deg:.1f} deg/nm")
print(f"quantum spread of angle: {spread * deg:.2f} deg")
print(f"thermal change of E at {temperature:.0f} K: {100 * thermal:.3f} percent")
print("all tests passed")
```

Running it gives:

```
masses O, In: 15.999, 114.818 u
laboratory energy E0: 10000 eV
centre-of-mass energy E: 8777.0 eV
ZBL screening length O-In: 0.01154 nm
tangency radius (exponent 2): 0.01885 nm
ZBL potential at tangency: 8251.8 eV
same as laboratory energy: 9401.7 eV
strength C: 2.93330 eV nm^2
ZBL exponent at head-on apex, E0=2000 eV: 2.584
ZBL exponent at head-on apex, E0=10000 eV: 1.978
ZBL exponent at head-on apex, E0=50000 eV: 1.493
length a = sqrt(C/E): 0.018281 nm
example impact parameter b: 0.020 nm
closest approach: 0.027096 nm
ratio b/closest approach: 0.73811
deflection, formula: 47.1400 deg
deflection, trajectory: 47.1400 deg
deflection if E0 is wrongly used for E: 43.2799 deg
laboratory angle of O: 41.810 deg
maximum recoil energy: 4293.7 eV
recoil energy of In: 686.5 eV
cross section per centre-of-mass solid angle: 5.1699e-04 nm^2/sr
one-node error, inverse square: 2.5e-14 deg
one-node error, Coulomb: -1.553 deg
exact Coulomb deflection: 116.239 deg
b=0.005 nm: C/r^2 132.51 deg, ZBL 133.16 deg
b=0.010 nm: C/r^2 93.62 deg, ZBL 95.15 deg
b=0.020 nm: C/r^2 47.14 deg, ZBL 48.87 deg
b=0.040 nm: C/r^2 16.29 deg, ZBL 15.21 deg
b=0.080 nm: C/r^2 4.52 deg, ZBL 2.47 deg
Si(pi), Si(2 pi): 1.851937, 1.418152
stopping constant K: 0.795202
stopping on In, C/r^2: 3.5849 eV nm^2
stopping on In, ZBL, E0=2000 eV: 2.5193 eV nm^2
stopping on In, ZBL, E0=5000 eV: 3.1167 eV nm^2
stopping on In, ZBL, E0=10000 eV: 3.4240 eV nm^2
stopping on In, ZBL, E0=20000 eV: 3.5037 eV nm^2
cell edge (rough): 1.01 nm
density of In, O atoms: 31.06, 46.59 nm^-3
film, nuclear loss on In, C/r^2: 111.3 eV/nm
film, nuclear loss on In, ZBL: 106.3 eV/nm
film, nuclear loss on O, ZBL: 127.6 eV/nm
film, electronic loss: 128.8 eV/nm
electronic loss in this collision: 123.6 eV
angle shift if lost beforehand: 0.430 deg
impact parameter set by density: 0.1322 nm
share of C/r^2 stopping beyond it: 1.46 percent
wave number k: 76791 nm^-1
slope |dtheta/db|: 3023.8 deg/nm
quantum spread of angle: 1.50 deg
thermal change of E at 300 K: 0.085 percent
all tests passed
```
